# Lattice mismatch of GaN on c-plane sapphire and the 30-degree rotation

## The situation

A GaN film grows on a c-plane sapphire wafer, with the c axes of both crystals normal to the interface. In the interface plane each crystal has a hexagonal lattice, spanned by two vectors of equal length at 120 degrees to each other. Take the rough room-temperature lattice constants

\[
a_f = 0.319\ \text{nm (GaN film)},\qquad a_s = 0.476\ \text{nm (sapphire substrate)} .
\]

Both crystals are first taken as relaxed and undistorted. The mismatch is defined by this rule: along each edge of the sapphire cell, of length \(a_s\), find the shortest GaN lattice vector parallel to it, of length \(L\), and set

\[
f=\frac{L-a_s}{a_s}.
\]

A positive \(f\) means that the relaxed film is too long for the substrate, a negative \(f\) that it is too short.

## Part (a)

**Question.** For a hexagonal lattice of constant \(a\), find the lengths of the shortest and second-shortest lattice vectors and the angle between neighbouring members of the two sets.

**Answer.** Let \(\mathbf a_1=a(1,0)\) and \(\mathbf a_2=a(-\tfrac12,\tfrac{\sqrt3}{2})\), so that \(\mathbf a_1\cdot\mathbf a_2=-a^2/2\). For integers \(i,j\),

\[
|i\mathbf a_1+j\mathbf a_2|^2=i^2a^2+j^2a^2+2ij\left(-\frac{a^2}{2}\right)=a^2N,\qquad N=i^2+j^2-ij .
\]

Thus \(N\) is an integer. Completing the square gives

\[
N=\left(i-\frac j2\right)^2+\frac{3j^2}{4},
\]

so \(N\ge 3j^2/4\), which limits the values of \(j\) to be examined.

- \(N=1\) occurs for \(\pm(1,0)\), \(\pm(0,1)\) and \(\pm(1,1)\). These six vectors have length \(a\) and point at 0, 60, 120, … degrees.
- \(N=2\) would need \(j^2\le 8/3\), hence \(j=0\) or \(\pm1\). For \(j=0\) it requires \(i^2=2\); for \(j=\pm1\) it requires \(i^2\mp i-1=0\). Neither has an integer solution.
- \(N=3\) occurs, for example, for \((2,1)\), since \(4+1-2=3\).

The last vector is

\[
2\mathbf a_1+\mathbf a_2=a\left(\frac32,\frac{\sqrt3}{2}\right).
\]

Its length is \(\sqrt3\,a\), and its angle to \(\mathbf a_1\) has tangent \((\sqrt3/2)/(3/2)=1/\sqrt3\), which is 30 degrees. Because the lattice maps onto itself under a 60-degree turn, there are such vectors at 30, 90, 150, … degrees, midway between the shortest ones.

## Part (b)

**Question.** Show that turning the GaN lattice by 30 degrees about the c axis, instead of aligning its axes with those of sapphire, lowers the magnitude of \(f\) from about 33 % to about 16 %. What happens to the sign?

**Answer.** With parallel axes, a shortest GaN vector lies along each sapphire cell edge. Hence \(L=a_f\) and

\[
f_0=\frac{a_f-a_s}{a_s}=\frac{a_f}{a_s}-1=\frac{0.319}{0.476}-1=0.6702-1=-0.3298 .
\]

After the 30-degree turn, the shortest GaN vectors point at 30, 90, 150, … degrees from the sapphire edge, so none is parallel to it. The second set, which was at odd multiples of 30 degrees, now points at multiples of 60 degrees. It therefore supplies a vector along both sapphire edges, at 0 and at 120 degrees. By part (a) its length is

\[
L=\sqrt3\,a_f=\sqrt3\times0.319\ \text{nm}=0.5525\ \text{nm},
\]

and no shorter GaN vector has this direction. Therefore

\[
f_{30}=\frac{\sqrt3\,a_f}{a_s}-1=1.1608-1=+0.1608 .
\]

The magnitude falls from 33 % to 16 %, a factor of 0.487, and the sign changes: the film is too short with parallel axes and too long after the turn. The lattice constants were given to three decimals in nm. Rounding them can shift \(f_{30}\) by about 0.3 percentage points, so whole percentages are appropriate in the result.

The turn has not changed either lattice constant. It has changed which lattice vectors are paired. Since both edges of the matched GaN cell are longer by \(\sqrt3\), its area is three times that of the primitive GaN cell: three GaN cells now sit on one sapphire cell. In four-index notation, the shortest vectors belong to the family \(\langle11\bar20\rangle\) and the second-shortest to \(\langle1\bar100\rangle\), so the turned film has GaN \(\langle1\bar100\rangle\) parallel to sapphire \(\langle11\bar20\rangle\).

## Part (c)

**Question.** In an idealized oxygen layer of sapphire, the three atoms per cell sit at \(\mathbf a_1/3\), \(\mathbf a_2/3\) and \(-(\mathbf a_1+\mathbf a_2)/3\), where \(\mathbf a_{1,2}\) now denote the sapphire vectors. Show that \(f_{30}\) is also the mismatch between GaN and this oxygen net. In the real layer the factor \(1/3\) is replaced by \(x\approx0.31\). How strongly is the net distorted?

**Answer.** Define

\[
\mathbf b_1=\frac{\mathbf a_1-\mathbf a_2}{3},\qquad \mathbf b_2=\frac{\mathbf a_1+2\mathbf a_2}{3}.
\]

The first is the difference between the first two oxygen positions; the second is the difference between the second and third. From part (a), with \(N=3\) for both \((1,-1)\) and \((1,2)\), each has length

\[
d=\frac{\sqrt3\,a_s}{3}=\frac{a_s}{\sqrt3}=0.2748\ \text{nm}.
\]

In components, \(\mathbf b_1\) points at −30 degrees and \(\mathbf b_2\) at 90 degrees, so they span a hexagonal net. This net contains the sapphire lattice, because \(2\mathbf b_1+\mathbf b_2=\mathbf a_1\) and \(\mathbf b_2-\mathbf b_1=\mathbf a_2\). Its cell has area \((d/a_s)^2=1/3\) of the sapphire cell, so it has three sites per sapphire cell. The three oxygen atoms differ from one another by vectors of this net, so they fill the copy of it that is shifted by \(\mathbf a_1/3\) from the origin.

The rows of the net are turned by 30 degrees from the sapphire edges, as are the shortest vectors of the turned GaN film. Comparing spacings along these common rows gives

\[
\frac{a_f-d}{d}=\frac{a_f}{a_s/\sqrt3}-1=\frac{\sqrt3\,a_f}{a_s}-1=f_{30}.
\]

The distance \(d\) is a spacing between atoms and not a translation of the sapphire crystal, whose shortest translation is \(a_s\).

For general \(x\), start from the atom at \(x\mathbf a_1\). Its two neighbours in the same triangle are at a distance

\[
|x\mathbf a_1-x\mathbf a_2|=\sqrt3\,x\,a_s=0.2556\ \text{nm}.
\]

Another neighbour sits at \(\mathbf a_1+x\mathbf a_2\). The separation vector is \((1-x)\mathbf a_1+x\mathbf a_2\), with length

\[
a_s\sqrt{(1-x)^2+x^2-x(1-x)}=a_s\sqrt{1-3x+3x^2}=0.2849\ \text{nm}.
\]

Three more neighbours, at \((x-1)\mathbf a_2\), \(\mathbf a_1-x(\mathbf a_1+\mathbf a_2)\) and \((1-x)(\mathbf a_1+\mathbf a_2)\), give the same expression when inserted in the length formula. The six distances average 0.2751 nm, close to \(d\). Measured against the individual short and long spacings, GaN would be about 25 % and 12 % too long. These two figures are sensitive to the rounding of \(x\): for \(x\) between 0.305 and 0.315 they run from 27 % to 23 % and from 11 % to 13 %, while the average distance changes by less than 0.001 nm. The value of 16 % thus describes the average net, while the match of whole cells in part (b) needs no idealization of the oxygen positions.

## Part (d)

**Question.** For which ratios \(r=a_f/a_s\) does the 30-degree turn reduce the magnitude of the mismatch under the stated rule?

**Answer.** The condition is \(|\sqrt3\,r-1|<|r-1|\). Both sides are non-negative, so squaring preserves the inequality:

\[
3r^2-2\sqrt3\,r+1<r^2-2r+1 .
\]

Subtracting \(r^2-2r+1\) from both sides and moving the linear term to the right gives

\[
2r^2<2(\sqrt3-1)\,r .
\]

Since \(r>0\), division by \(2r\) yields

\[
r<\sqrt3-1=0.732 .
\]

GaN on sapphire has \(r=0.670\) and satisfies this. At \(r=1/\sqrt3=0.577\) the turned film would fit perfectly. At \(r=1\) the aligned film fits perfectly, and the turn would create a mismatch of \(\sqrt3-1\), or 73 %. A rotation is therefore no general remedy for mismatch.

## Part (e)

**Question.** Find the strain of a film forced into registry in each orientation. Using a rough biaxial modulus of 450 GPa, judge whether the turned film can remain coherent. If it relaxes fully, how often does registry recur along a close-packed row?

**Answer.** Strain is measured relative to the relaxed film length \(L=a_s(1+f)\), whereas \(f\) is relative to the substrate. Forcing \(L\) to become \(a_s\) gives

\[
\varepsilon=\frac{a_s-L}{L}=\frac{1}{1+f}-1=-\frac{f}{1+f}.
\]

For parallel axes, \(\varepsilon=0.3298/0.6702=+49\,\%\), a tension. For the turned film, \(\varepsilon=-0.1608/1.1608=-14\,\%\), a compression. These are also the figures, apart from sign convention, that result if mismatch is defined relative to the film; the statement "33 % to 16 %" belongs to the definition relative to the substrate.

For equal strain in both in-plane directions and a free top surface, linear elasticity gives \(\sigma=M\varepsilon\), with \(M\) the biaxial modulus. For the turned film,

\[
\sigma=450\ \text{GPa}\times(-0.1385)=-62\ \text{GPa}.
\]

A strain of 14 % lies far outside the linear regime, so this is no prediction of a stress. A force balance of the Matthews–Blakeslee type, for an edge dislocation with Burgers vector \(a_f\) and a Poisson ratio of 0.2, makes the misfit force about three times the line tension already at a thickness of 0.26 nm, and the ratio grows with thickness. Continuum elasticity is not quantitative at that scale, but the estimate indicates that coherence cannot extend beyond the first atomic layers. The film relaxes by forming misfit dislocations.

In the fully relaxed state, two parallel rows have spacings \(a_f\) and \(d\). They return to the same relative position after a mean distance \(p\) in which the substrate row has one more spacing than the film row:

\[
\frac pd-\frac p{a_f}=1
\quad\Longrightarrow\quad
p\,\frac{a_f-d}{a_f d}=1
\quad\Longrightarrow\quad
p=\frac{a_f d}{a_f-d}=1.98\ \text{nm}.
\]

This is about 6.2 GaN spacings; rounding of the lattice constants leaves \(p\) between 1.95 and 2.02 nm. Following the two rows site by site and counting the slips of registry gives the same distance. The interface is thus densely filled with misfit, even in the orientation with the smaller magnitude of \(f\).

## Part (f)

**Question.** Growth takes place near 1300 K. With rough constant expansion coefficients \(\alpha_f=5.6\times10^{-6}\) /K and \(\alpha_s=7.5\times10^{-6}\) /K, find the change of mismatch from 300 K. What stress remains at 300 K if the film is fully relaxed at growth and does not relax further on cooling?

**Answer.** With \(\Delta T=1000\) K, both lengths grow, so

\[
1+f_{\text{hot}}=(1+f)\,\frac{1+\alpha_f\Delta T}{1+\alpha_s\Delta T}
\approx(1+f)\left[1+(\alpha_f-\alpha_s)\Delta T\right],
\]

where products of the small expansions are dropped. The shift is

\[
\delta f\approx(1+f)(\alpha_f-\alpha_s)\Delta T .
\]

For the turned film this is \(1.1608\times(-0.0019)=-0.0022\), and the mismatch becomes +15.9 %. For parallel axes it becomes −33.1 %. Thermal expansion does not alter the comparison.

For the cooling stress, let film and substrate share a length \(\ell\) at growth. At 300 K the thick substrate has length \(\ell/(1+\alpha_s\Delta T)\), while a free film would have \(\ell/(1+\alpha_f\Delta T)\). The attached film takes the substrate length, so

\[
\varepsilon_{\text{th}}=\frac{1+\alpha_f\Delta T}{1+\alpha_s\Delta T}-1=\frac{1.0056}{1.0075}-1=-0.19\,\% ,
\]

and \(\sigma_{\text{th}}=M\varepsilon_{\text{th}}=-0.85\) GPa. Sapphire shrinks more and compresses the film. The value is a small difference of two rough coefficients: shifting each by \(0.5\times10^{-6}\) /K in opposite directions gives a stress between −0.4 and −1.3 GPa. It also assumes a film much thinner than the wafer; a film tens of micrometres thick bends the wafer and carries noticeably less stress. In this model the stress left in the finished wafer comes from the small thermal difference, because the much larger lattice misfit has been relieved by dislocations at growth.

## Part (g)

**Question.** Does the reduction found in part (b) prove that GaN must grow in the turned orientation?

**Answer.** No. The rule compares one sapphire cell with the shortest parallel GaN vector, and longer matches exist in both orientations. With parallel axes, three GaN cells nearly fit two sapphire cells:

\[
\frac{3a_f}{2a_s}-1=\frac{0.957}{0.952}-1=+0.5\,\% .
\]

In the turned orientation, six GaN spacings nearly fit seven spacings of the ideal oxygen net:

\[
\frac{6a_f}{7d}-1=\frac67\,(1+f_{30})-1=-0.5\,\% .
\]

Both residuals are below 1 % in magnitude (rounding of the lattice constants can shift each by about 0.3 percentage points), but the repeats differ. With parallel axes the match recurs after \(2a_s=0.95\) nm, which is a translation of the sapphire crystal. In the turned orientation \(7d=1.92\) nm is a translation of the ideal oxygen net only. For the sapphire crystal itself, the same residual is reached along a cell edge after \(7a_s=3.33\) nm, matched by six GaN vectors of length \(\sqrt3\,a_f\). Since a small residual is available in both orientations once longer repeats are allowed, the reduction found in part (b) does not by itself select the turned one. The energy of the bonds across the interface must also be considered. It is plausible that the turned film gains from continuing the close-packed rows of the oxygen layer, but the present calculation contains no energies and cannot establish this.

The turned orientation is the one usually obtained on c-plane sapphire, and the lattice constants used here are typical. Real growth often departs from the assumption of a direct GaN–sapphire interface: the surface may be nitrided, or an AlN layer may be grown first. The GaN then meets AlN with a mismatch of roughly 2 to 3 %, and most of the misfit moves to the AlN–sapphire interface. The 16 % between relaxed GaN and sapphire is unchanged, but it is no longer the mismatch at a single interface. Stress built up during growth can likewise add to or offset the thermal value in part (f). The numerical output below lists the values used, with further digits.

## Computed results

```
GaN lattice constant a_f: 0.319 nm
sapphire lattice constant a_s: 0.476 nm
ratio a_f/a_s: 0.6702
matched GaN length, parallel axes: 0.3190 nm
matched GaN length, turned 30 deg: 0.5525 nm
GaN cells in matched cell, parallel: 1
GaN cells in matched cell, turned: 3
mismatch, parallel axes: -32.98 %
mismatch, turned 30 deg: +16.08 %
ratio of magnitudes, turned/parallel: 0.487
registry strain, parallel axes: +49.22 %
registry strain, turned 30 deg: -13.85 %
crossover ratio a_f/a_s: 0.7321
ideal oxygen-net spacing d: 0.2748 nm
oxygen position parameter: 0.31
real oxygen spacing, 2 short: 0.2556 nm
real oxygen spacing, 4 long: 0.2849 nm
real oxygen spacing, mean of 6: 0.2751 nm
registry repeat, formula: 1.984 nm
registry repeat, counted: 1.984 nm
long match, parallel: 3 GaN to 2 sapphire cells
  residual mismatch: +0.53 %
long match, turned: 6 GaN to 7 oxygen spacings
  residual mismatch: -0.51 %
GaN thermal expansion: 5.6 1e-6/K
sapphire thermal expansion: 7.5 1e-6/K
room temperature: 300 K
growth temperature: 1300 K
mismatch at growth, parallel: -33.11 %
mismatch at growth, turned: +15.86 %
strain after cooling relaxed film: -0.189 %
biaxial modulus of GaN: 450 GPa
stress after cooling: -0.85 GPa
linear coherent stress, turned: -62 GPa
```
